# Khachaturyan's Strain Energy and the Meaning of Its Zero-Wavevector Term: test program

```python
"""
Reciprocal-space strain energy of a periodic body with uniform stiffness C
and stress-free strain e0*theta(r):
  E/V = 1/2 sum_{q != 0} B(n) |theta_q|^2 + (mean term),   n = q/|q|
  B(n) = s0:e0 - (s0 n).Omega(n).(s0 n),  s0 = C:e0,
  inverse Omega_ik = C_ijkl n_j n_l.
Mean term: 1/2 s0:e0 <theta>^2 if the cell is clamped, 0 if the mean stress
vanishes, 1/2 B(n) <theta>^2 for a film free only along its normal n.
Moduli and stresses in GPa, lengths in nm; 1 GPa nm^3 = 1e-18 J.
Symmetric tensors become 6-vectors in an orthonormal basis.
"""
import numpy as np
import scipy.sparse as sp
from scipy.constants import e as charge
from scipy.integrate import quad
from scipy.spatial.transform import Rotation

EV = 1e-18 / charge          # eV per GPa nm^3
I3 = np.eye(3)
BASIS = np.zeros((6, 3, 3))
for m, (i, j) in enumerate([(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]):
    BASIS[m, i, j] = BASIS[m, j, i] = 1.0 if i == j else np.sqrt(0.5)


def vec(t):
    return np.einsum('mij,ij->m', BASIS, t)


def mat6(C):
    return np.einsum('mij,ijkl,nkl->mn', BASIS, C, BASIS)


def cubic(c11, c12, c44):
    C = c12 * np.einsum('ij,kl->ijkl', I3, I3)
    C = C + c44 * (np.einsum('ik,jl->ijkl', I3, I3)
                   + np.einsum('il,jk->ijkl', I3, I3))
    for m in range(3):
        C[m, m, m, m] += c11 - c12 - 2 * c44
    return C


def kernel(C, ea, eb, n):
    """B(n) for two stress-free strains; n has shape (..., 3)."""
    sa = np.einsum('ijkl,kl->ij', C, ea)
    sb = np.einsum('ijkl,kl->ij', C, eb)
    acoustic = np.einsum('ijkl,...j,...l->...ik', C, n, n)
    ta, tb = n @ sa, n @ sb
    relaxed = np.linalg.solve(acoustic, tb[..., None])[..., 0]
    return np.sum(sa * eb) - np.sum(ta * relaxed, axis=-1)


# ---- Test 1: finite elements in real space, two variants, rotated crystal
def field(coef, x, y):
    out = np.full(x.shape, float(np.real(coef[(0, 0)])))
    for (h, k), c in coef.items():
        if (h, k) != (0, 0):
            out += 2 * np.real(c * np.exp(1j * (h * x + k * y)))
    return out


def finite_element(N, C6, strains, coefs, free, load):
    """Minimum of (energy - load:mean strain) per volume, bilinear elements."""
    h, n2 = 2 * np.pi / N, N * N
    one, shift = sp.identity(N), sp.csr_matrix(np.roll(np.eye(N), 1, axis=1))
    E = sp.identity(n2, format='csr')
    Sx, Sy = sp.kron(shift, one).tocsr(), sp.kron(one, shift).tocsr()
    CC = sp.kron(C6, E).tocsr()
    ix, iy = np.meshgrid(np.arange(N), np.arange(N), indexing='ij')
    K, f, const, w = 0, 0, 0.0, 1 / (4 * n2)
    gauss = [(1 - 3 ** -0.5) / 2, (1 + 3 ** -0.5) / 2]
    for a in gauss:
        for b in gauss:
            Gx = ((1 - b) * E + b * Sy) @ (Sx - E) / h
            Gy = ((1 - a) * E + a * Sx) @ (Sy - E) / h
            D = sp.kron(BASIS[:, 0, :], Gx) + sp.kron(BASIS[:, 1, :], Gy)
            if free:
                mean = sp.kron(sp.identity(6), np.ones((n2, 1)))
                D = sp.hstack([D, mean])
            D = D.tocsr()
            x, y = ((ix + a) * h).ravel(), ((iy + b) * h).ravel()
            eig = sum(np.kron(vec(s), field(c, x, y))
                      for s, c in zip(strains, coefs))
            K = K + w * (D.T @ CC @ D)
            f = f + w * (D.T @ (CC @ eig))
            const += 0.5 * w * eig @ (CC @ eig)
    if free:
        f[-6:] += load
    keep = np.setdiff1d(np.arange(K.shape[0]), [0, n2, 2 * n2])
    sol = np.linalg.solve(K.toarray()[np.ix_(keep, keep)], f[keep])
    return const - 0.5 * f[keep] @ sol, sol[-6:]


c11, c12, c44 = 250.0, 150.0, 125.0      # rough, nickel
C = cubic(c11, c12, c44)
R = Rotation.from_euler('xyz', [0.4, 0.7, -0.3]).as_matrix()
Crot = np.einsum('ai,bj,ck,dl,ijkl->abcd', R, R, R, R, C, optimize=True)
C6rot = mat6(Crot)
S6rot = np.linalg.inv(C6rot)
var1 = np.array([[10, 2, -3], [2, -4, 1], [-3, 1, 6]]) * 1e-3
var2 = np.array([[-3, 1, 4], [1, 8, -2], [4, -2, 5]]) * 1e-3
coefs = [{(0, 0): 0.3, (1, 0): 0.10 + 0.05j, (1, 1): 0.08, (0, 1): 0.04j},
         {(0, 0): 0.2, (1, 0): -0.06, (1, 1): 0.05j, (1, -1): 0.07}]
strains = [var1, var2]
fluct = 0.0
for hk in [(1, 0), (0, 1), (1, 1), (1, -1)]:
    n = np.array([hk[0], hk[1], 0.0]) / np.hypot(*hk)
    for p in range(2):
        for r in range(2):
            cp, cr = coefs[p].get(hk, 0), coefs[r].get(hk, 0)
            fluct += np.real(kernel(Crot, strains[p], strains[r], n)
                             * cp * np.conj(cr))
mean_eig = 0.3 * vec(var1) + 0.2 * vec(var2)
load = vec(np.array([[0.5, 0.1, 0], [0.1, -0.3, 0.2], [0, 0.2, 0.4]]))
clamp_term = 0.5 * mean_eig @ C6rot @ mean_eig
load_term = -0.5 * load @ S6rot @ load - load @ mean_eig
cases = {'clamped': (False, 0 * load, clamp_term),
         'free': (True, 0 * load, 0.0),
         'loaded': (True, load, load_term)}
fe, fe_err = {}, {}
for name, (free, s, extra) in cases.items():
    coarse, _ = finite_element(15, C6rot, strains, coefs, free, s)
    fine, mean = finite_element(30, C6rot, strains, coefs, free, s)
    fe[name] = (4 * fine - coarse) / 3     # removes the h^2 error
    fe_err[name] = abs(fe[name] - fluct - extra) / fluct
    assert fe_err[name] < 3e-3, (name, fe_err[name])
    if free:
        assert np.allclose(mean, S6rot @ s + mean_eig, atol=1e-9)
dipole = C6rot @ mean_eig                  # per unit volume
gap = fe['clamped'] - fe['free']
assert abs(gap / (0.5 * dipole @ S6rot @ dipole) - 1) < 3e-3


# ---- Test 2: laminates minimized directly, three boundary conditions
def laminate(Cp, Cm, eig, n, f, allowed):
    """Uniform strains in two layers, jump sym(a n); returns minimum energy,
    energy in the transformed layers, and mean strain."""
    jump = np.einsum('mik,i->mk', BASIS, n)
    Lp, Lm = np.linalg.cholesky(Cp).T, np.linalg.cholesky(Cm).T
    top = np.sqrt(f) * Lp @ np.hstack([(1 - f) * jump, allowed])
    low = np.sqrt(1 - f) * Lm @ np.hstack([-f * jump, allowed])
    A = np.vstack([top, low])
    rhs = np.concatenate([np.sqrt(f) * Lp @ eig, np.zeros(6)])
    x = np.linalg.lstsq(A, rhs, rcond=None)[0]
    res = A @ x - rhs
    return 0.5 * res @ res, 0.5 * res[:6] @ res[:6], allowed @ x[3:]


rng = np.random.default_rng(4)
f_lam = 0.35
full = vec(var1) @ C6rot @ vec(var1)
for _ in range(5):
    n = rng.normal(size=3)
    n /= np.linalg.norm(n)
    Bn = kernel(Crot, var1, var1, n)
    film = np.einsum('mik,i->mk', BASIS, n)
    for allowed, B0 in [(np.zeros((6, 0)), full), (np.eye(6), 0.0),
                        (film, Bn)]:
        got = laminate(C6rot, C6rot, vec(var1), n, f_lam, allowed)[0]
        want = 0.5 * (f_lam * (1 - f_lam) * Bn + f_lam ** 2 * B0)
        assert abs(got - want) < 1e-9 * full
    assert 0 <= Bn <= full
    a = rng.normal(size=3)
    compat = 0.005 * (np.outer(a, n) + np.outer(n, a))
    scale = vec(compat) @ C6rot @ vec(compat)
    assert abs(kernel(Crot, compat, compat, n)) < 1e-10 * scale
# unequal stiffness: slope of the energy and shift of the mean strain
d = 1e-3
up = laminate((1 + d) * C6rot, C6rot, vec(var1), n, f_lam, np.eye(6))[0]
dn = laminate((1 - d) * C6rot, C6rot, vec(var1), n, f_lam, np.eye(6))[0]
inside = laminate(C6rot, C6rot, vec(var1), n, f_lam, np.eye(6))[1]
assert abs((up - dn) / (2 * d) / inside - 1) < 1e-4
mean_mis = laminate(1.1 * C6rot, C6rot, vec(var1), n, f_lam, np.eye(6))[2]
mean_shift = (np.linalg.norm(mean_mis - f_lam * vec(var1))
              / np.linalg.norm(f_lam * vec(var1)))
assert mean_shift > 1e-3


# ---- Test 3: finite isotropic sphere with a real outer surface
def concentric(K, mu, eps, a, clamped):
    """Energy per volume; dilating core of radius a in a sphere of radius 1."""
    outer = [0, 1, 1] if clamped else [0, 3 * K, -4 * mu]
    A = np.array([[1, -1, -1 / a ** 3], [3 * K, -3 * K, 4 * mu / a ** 3],
                  outer], float)
    core, lin, inv = np.linalg.solve(A, [0, 3 * K * eps, 0])
    lam = K - 2 * mu / 3

    def shell(r):
        rr, tt = lin - 2 * inv / r ** 3, lin + inv / r ** 3
        dens = lam / 2 * (rr + 2 * tt) ** 2 + mu * (rr ** 2 + 2 * tt ** 2)
        return 3 * r * r * dens
    return 4.5 * K * (core - eps) ** 2 * a ** 3 + quad(shell, a, 1)[0]


K_iso, mu_iso, eps_iso, a_iso = 180.0, 80.0, 0.01, 0.6
lam = K_iso - 2 * mu_iso / 3
Ciso = cubic(lam + 2 * mu_iso, lam, mu_iso)
B_iso = kernel(Ciso, eps_iso * I3, eps_iso * I3, np.array([0.6, 0.0, 0.8]))
phi = a_iso ** 3
sphere_free = concentric(K_iso, mu_iso, eps_iso, a_iso, False)
sphere_clamp = concentric(K_iso, mu_iso, eps_iso, a_iso, True)
want_free = 0.5 * B_iso * phi * (1 - phi)
want_clamp = want_free + 0.5 * 9 * K_iso * eps_iso ** 2 * phi ** 2
assert abs(sphere_free / want_free - 1) < 1e-8
assert abs(sphere_clamp / want_clamp - 1) < 1e-8

# ---- Worked example: cubic precipitate in a nickel-base alloy
eps, cell, edge = 0.005, 60.0, 40.0
e0 = eps * I3
f = (edge / cell) ** 3
V = cell ** 3
C6 = mat6(C)
B0 = vec(e0) @ C6 @ vec(e0)
dirs = np.array([[1, 0, 0], [1, 1, 0], [1, 1, 1]], float)
dirs /= np.linalg.norm(dirs, axis=1)[:, None]
B100, B110, B111 = kernel(C, e0, e0, dirs)
t = c11 + 2 * c12
stiff = np.array([c11, (c11 + c12 + 2 * c44) / 2, (t + 4 * c44) / 3])
assert np.allclose([B100, B110, B111], eps ** 2 * (3 * t - t * t / stiff))

# Free bilayer plate, normal [100]: without and with bending
z = (np.arange(4000) + 0.5) / 4000 - 0.5
top = (z > 0).astype(float)
S6 = np.linalg.inv(C6)
biaxial = 1 / (S6[0, 0] + S6[0, 1])
flat, bent = [biaxial * eps ** 2 * np.mean(
    (top - np.polyval(np.polyfit(z, top, k), z)) ** 2) for k in (0, 1)]
assert abs(flat / (0.5 * B100 * 0.25) - 1) < 1e-6
assert bent < 0.5 * flat


def cube_kernel(C, e0, ratio, M):
    """Power-weighted mean of B over q != 0 for a cube of edge ratio*cell."""
    h = np.arange(M + 1)
    p = (ratio * np.sinc(ratio * h)) ** 2 * np.where(h == 0, 1, 2)
    W = p[:, None, None] * p[None, :, None] * p[None, None, :]
    q = np.stack(np.meshgrid(h, h, h, indexing='ij'), -1).astype(float)
    W[0, 0, 0], q[0, 0, 0] = 0.0, [1, 0, 0]
    n = q / np.linalg.norm(q, axis=-1, keepdims=True)
    total = ratio ** 3 * (1 - ratio ** 3)
    # the cut-off tail of a cube lies mostly near its face normals
    tail = (total - W.sum()) * kernel(C, e0, e0, np.array([1.0, 0, 0]))
    return (np.sum(W * kernel(C, e0, e0, n)) + tail) / total


Bcube = cube_kernel(C, e0, edge / cell, 80)
Bcube_half = cube_kernel(C, e0, edge / cell, 40)
assert abs(Bcube_half / Bcube - 1) < 3e-3
x, w = np.polynomial.legendre.leggauss(24)
az = 2 * np.pi * np.arange(48) / 48
s = np.sqrt(1 - x ** 2)[:, None]
nn = np.stack([s * np.cos(az), s * np.sin(az), x[:, None] + 0 * az], -1)
Bsphere = np.sum(w[:, None] * kernel(C, e0, e0, nn)) / 96

E_free = 0.5 * V * f * (1 - f) * Bcube * EV
E_film = E_free + 0.5 * V * f ** 2 * B100 * EV
E_clamp = E_free + 0.5 * V * f ** 2 * B0 * EV
clamp_stress = -t * eps * f

# Real-space fields of the free cell on an odd grid
N = 33
cells = round(N * edge / cell)
theta = np.zeros((N, N, N))
theta[:cells, :cells, :cells] = 1
k = np.fft.fftfreq(N) * N
q = np.stack(np.meshgrid(k, k, k, indexing='ij'), -1)
q[0, 0, 0] = [1, 0, 0]
n = q / np.linalg.norm(q, axis=-1, keepdims=True)
G = np.einsum('ijkl,...j,...l->...ik', C, n, n)
a = np.linalg.solve(G, (t * eps * n)[..., None])[..., 0]
tq = np.fft.fftn(theta)
strain = np.zeros((N, N, N, 6))
for m in range(6):
    mode = np.einsum('ij,...i,...j->...', BASIS[m], n, a) * tq
    mode[0, 0, 0] = vec(e0)[m] * tq[0, 0, 0]
    strain[..., m] = np.fft.ifftn(mode).real - vec(e0)[m] * theta
stress = strain @ C6
dens = 0.5 * np.sum(strain * stress, axis=-1)
E_grid = dens.mean() * V * EV
assert abs(E_grid / E_free - 1) < 0.03
share = dens[theta == 1].sum() / dens.sum()
pressure = -stress[theta == 1][:, :3].mean()

# Sizes of neglected effects (rough inputs)
mismatch, Kprime, gamma, burgers = 0.10, 5.0, 0.02, 0.25
hot = (210.0, 145.0, 95.0)
dalpha, dT = 1e-6, 900.0
hot_ratio = cube_kernel(cubic(*hot), e0, edge / cell, 40) / Bcube_half
misfit_ratio = (1 - dalpha * dT / eps) ** 2
bulk = t / 3
E_surf = 6 * edge ** 2 * gamma * EV        # 1 J/m^2 = 1 GPa nm

# Fixed-cell minus relaxed-cell energy of a defect supercell
lattice, relax_vol = 0.352, 0.010
Vsc = (3 * lattice) ** 3
P = bulk * relax_vol * vec(I3)
E_sc = P @ S6 @ P / (2 * Vsc) * EV

print("TESTS")
for name in cases:
    print(f"finite elements, {name}: deviation {fe_err[name]:.1e}"
          " of fluctuation energy")
print(f"sphere, free surface / formula: {sphere_free / want_free:.8f}")
print(f"sphere, clamped surface / formula: {sphere_clamp / want_clamp:.8f}")
print(f"free bilayer, bent / flat energy: {bent / flat:.4f}")
print(f"laminate, 10 % stiffer layers: mean strain shift"
      f" {100 * mean_shift:.2f} %")
print("EXAMPLE INPUTS (rough, nickel-base alloy)")
print(f"C11, C12, C44: {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"misfit strain: {100 * eps:.2f} %")
print(f"cell edge, precipitate edge: {cell:.0f}, {edge:.0f} nm")
print(f"volume fraction: {f:.4f}")
print("KERNEL")
print(f"s0:e0 (clamped value at q=0): {1e3 * B0:.2f} MJ/m3")
print(f"B[100]: {1e3 * B100:.2f} MJ/m3")
print(f"B[110]: {1e3 * B110:.2f} MJ/m3")
print(f"B[111]: {1e3 * B111:.2f} MJ/m3")
print(f"mean B, cube in this cell: {1e3 * Bcube:.2f} MJ/m3")
print(f"mean B over directions (lone sphere): {1e3 * Bsphere:.2f} MJ/m3")
print("ENERGY PER CELL")
print(f"zero mean stress: {E_free:.0f} eV = {E_free * charge:.3e} J")
print(f"film, free along [100]: {E_film:.0f} eV")
print(f"clamped: {E_clamp:.0f} eV = {E_clamp * charge:.3e} J")
print(f"clamped / free: {E_clamp / E_free:.3f}")
print(f"free, from real-space grid: {E_grid:.0f} eV")
print(f"mean stress when clamped: {clamp_stress:.3f} GPa")
print(f"driving force for growth lost by clamping: {1e3 * B0 * f:.2f} MJ/m3")
print("NEGLECTED EFFECTS (free cell)")
print(f"energy share inside precipitate: {share:.3f}")
print(f"{100 * mismatch:.0f} % stiffer precipitate, first order: energy"
      f" {100 * mismatch * share:+.1f} %")
print(f"hot C11, C12, C44: {hot[0]:.0f}, {hot[1]:.0f}, {hot[2]:.0f} GPa")
print(f"hot moduli: energy {100 * (hot_ratio - 1):+.1f} %")
print(f"expansion difference, heating: {dalpha:.0e} /K, {dT:.0f} K")
print(f"thermal loss of misfit: energy {100 * (misfit_ratio - 1):+.1f} %")
print(f"mean pressure in precipitate: {pressure:.3f} GPa")
print(f"bulk modulus change, dK/dp={Kprime:.0f}:"
      f" {100 * Kprime * pressure / bulk:+.1f} %")
print(f"interface energy at {1e3 * gamma:.0f} mJ/m2: {E_surf:.0f} eV")
print(f"pure-edge misfit dislocation spacing, b={burgers} nm: {burgers / eps:.0f} nm")
print("DEFECT SUPERCELL (108 sites)")
print(f"lattice parameter, cell volume: {lattice} nm, {Vsc:.3f} nm3")
print(f"bulk modulus: {bulk:.1f} GPa")
print(f"relaxation volume: {relax_vol:.3f} nm3")
print(f"fixed-cell minus relaxed-cell energy: {E_sc:.4f} eV")
print("all assertions hold")
```

Running it gives:

```
TESTS
finite elements, clamped: deviation 5.8e-05 of fluctuation energy
finite elements, free: deviation 5.8e-05 of fluctuation energy
finite elements, loaded: deviation 5.8e-05 of fluctuation energy
sphere, free surface / formula: 1.00000000
sphere, clamped surface / formula: 1.00000000
free bilayer, bent / flat energy: 0.2500
laminate, 10 % stiffer layers: mean strain shift 4.73 %
EXAMPLE INPUTS (rough, nickel-base alloy)
C11, C12, C44: 250, 150, 125 GPa
misfit strain: 0.50 %
cell edge, precipitate edge: 60, 40 nm
volume fraction: 0.2963
KERNEL
s0:e0 (clamped value at q=0): 41.25 MJ/m3
B[100]: 11.00 MJ/m3
B[110]: 17.98 MJ/m3
B[111]: 19.64 MJ/m3
mean B, cube in this cell: 12.70 MJ/m3
mean B over directions (lone sphere): 15.77 MJ/m3
ENERGY PER CELL
zero mean stress: 1785 eV = 2.860e-16 J
film, free along [100]: 2436 eV
clamped: 4226 eV = 6.771e-16 J
clamped / free: 2.368
free, from real-space grid: 1789 eV
mean stress when clamped: -0.815 GPa
driving force for growth lost by clamping: 12.22 MJ/m3
NEGLECTED EFFECTS (free cell)
energy share inside precipitate: 0.305
10 % stiffer precipitate, first order: energy +3.0 %
hot C11, C12, C44: 210, 145, 95 GPa
hot moduli: energy -26.2 %
expansion difference, heating: 1e-06 /K, 900 K
thermal loss of misfit: energy -32.8 %
mean pressure in precipitate: 0.597 GPa
bulk modulus change, dK/dp=5: +1.6 %
interface energy at 20 mJ/m2: 1198 eV
pure-edge misfit dislocation spacing, b=0.25 nm: 50 nm
DEFECT SUPERCELL (108 sites)
lattice parameter, cell volume: 0.352 nm, 1.178 nm3
bulk modulus: 183.3 GPa
relaxation volume: 0.010 nm3
fixed-cell minus relaxed-cell energy: 0.0486 eV
all assertions hold
```
